H₂ in a supercell: how the band sum and the total energy respond

When one setting of a self-consistent plane-wave calculation changes, which way and how far do the eigenvalue sum and the total energy move? This page predicts both for four changes and then recomputes them.

Conventions

We use Hartree atomic units (bohr, Ha) and energies per cell. A cubic cell of edge L and volume Ω = L³ holds two electrons and two protons at ±τ, with bond length d = 2|τ|. R and G are lattice and reciprocal-lattice vectors, n(r) = Σ n(G) exp(iG·r) is the electron density, and a primed sum omits the zero vector.

Each proton acts through the model pseudopotential v(r) = −erf(r/(√2 a))/r, with core radius a. With s(G) = exp(−G²a²/2), the local and Hartree terms for G ≠ 0 are

V_loc(G) = −8π s(G) cos(G·τ)/(ΩG²),   E_loc = Ω Σ′ n(G) V_loc(G),
V_H(G) = 4π n(G)/G²,   E_H = 2πΩ Σ′ |n(G)|²/G².

At small G the transform of v is −4π/G² + α + O(G²), with α = ∫(v + 1/r) d³r = 2πa². In a neutral cell the divergent electron–electron, electron–proton and proton–proton terms cancel. Each proton leaves α times the mean density 2/Ω, so

E_α = 4α/Ω = 8πa²/Ω.

The point protons in a neutralising background have, for any splitting parameter η > 0, the energy

E_Ewald = Σ erfc(η|2τ+R|)/|2τ+R| + Σ′ erfc(η|R|)/|R| + (8π/Ω) Σ′ cos²(G·τ) exp(−G²/(4η²))/G² − 2η/√π − 2π/(Ωη²).

The band-energy form

With kinetic energy T and exchange-correlation energy E_xc, the direct form is

E = T + E_loc + E_H + E_xc + E_Ewald + E_α.   (1)

Set V_loc(0) = V_H(0) = 0 in H = −∇²/2 + V_loc + V_H + v_xc, where v_xc = δE_xc/δn keeps its mean. Sum the eigenvalues ε with k-point weights w and fixed occupations f. At self-consistency the orbitals reproduce the density that built H, so ∫n V_H d³r = 2E_H and the band sum is

B = Σ w f ε = T + E_loc + 2E_H + ∫n v_xc d³r.   (2)

Eliminating T + E_loc from (1) gives

E = B − E_H + E_xc − ∫n v_xc d³r + E_Ewald + E_α.   (3)

E is stationary with respect to the normalised orbitals. In a fixed basis its first-order change is therefore the change at frozen orbitals (Hellmann–Feynman theorem).

The model

All numbers belong to a model with assumed values L = 5 bohr, d = 1.4 bohr and a = 0.4 bohr, and the bond along [111]. We take one doubly occupied orbital at k = 0 and the seven plane waves with |G| ≤ g = 2π/L. For E_xc we take local exchange,

E_xc = −(3λ/4)(3/π)^(1/3) ∫n^(4/3) d³r,

with strength λ = 1, summed on a 4×4×4 grid containing the origin. Then ∫n v_xc d³r = 4E_xc/3. The fully symmetric orbital is

ψ = Ω^(−1/2) [cos θ + √(2/3) sin θ (cos gx + cos gy + cos gz)].

Minimising (1) gives θ = 0.300 rad. The 7×7 Hamiltonian built from this density has ψ as its lowest eigenvector, so the solution is self-consistent. In Ha,

T = 0.13764,   E_loc = -0.29908,   E_H = 0.04121,
E_xc = -0.39919,   E_Ewald = -0.39024,   E_α = 0.03217.

Diagonalisation gives B = -0.61127 Ha. Form (1) yields -0.87748 Ha and form (3) yields -0.87748 Ha.

Change 1: keep V_loc(0) = 2α/Ω in H

A constant potential leaves the orbital unchanged and shifts ε by that constant. B should rise by 4α/Ω = E_α = 32.17 mHa, and diagonalisation gives 32.17 mHa. Form (1) is unaffected, so under this convention E_α must be dropped from (3), or it is counted twice. The remaining changes use V_loc(0) = 0.

Change 2: strengthen exchange

E_xc is negative and proportional to λ, so E should fall, with slope ∂E/∂λ = E_xc/λ. At frozen orbital B falls 4/3 as fast, and the correction E_xc − ∫n v_xc d³r = −E_xc/3 returns the excess.

Change 3: enlarge the core radius

The well becomes shallower, so E should rise. Differentiating E_loc + E_α gives

∂E/∂a = 8πa Σ n(G) s(G) cos(G·τ) = 0.370 Ha/bohr.

The sum is the density at a proton averaged over a Gaussian, which is positive. Its G = 0 term comes from E_α and supplies 44% of the slope. The frozen band sum misses this part.

Change 4: stretch the bond

At frozen orbital,

∂B/∂d = ∂E_loc/∂d = (8π/d) Σ′ n(G) s(G) (G·τ) sin(G·τ)/G².

Here every nonzero n(G) is positive and has |G·τ| < π, so no term is negative and B should rise. The slope is 0.0674 Ha/bohr. The proton repulsion weakens faster, with ∂E_Ewald/∂d = −0.470 Ha/bohr. E should therefore fall while B rises, and the assumed d is not an equilibrium length of this model.

Prediction against recalculation

We raise λ, a and d by 2%, one at a time, and solve for θ again. Predicted and frozen entries are slope times step; all entries are in mHa.

Raised   ΔE predicted   ΔE recomputed   ΔB frozen   ΔB recomputed
λ        -7.98          -7.99           -10.64      -10.46
a        2.96           2.98            1.67        1.33
d        -11.28         -10.98          1.89        1.50

Every predicted sign holds, and the largest relative error in the predicted ΔE is 2.7%.

B also responds to orbital relaxation at first order, because by (3) it differs from the stationary E by E_H + E_xc/3 plus terms independent of θ. The θ-slope of E_H + E_xc/3 is 0.192 Ha/rad. Multiplied by the recomputed shifts of θ, it gives 0.19, -0.35 and -0.40 mHa for λ, a and d. These account, to first order, for the gaps between the last two columns, and the double-counting terms in (3) cancel them in E.